**Steady recombination through one trap level**

The program tests $U=N_tc_nc_p(np-n_i^2)/[c_n(n+n_1)+c_p(p+p_1)]$, where $n$ and $p$ are the carrier densities, $N_t$ is the trap density, $c_n$ and $c_p$ are the capture coefficients, $n_i$ is the intrinsic density, and $n_1$ and $p_1$ set thermal emission. It asserts that a three-microstate master equation reproduces the rate, the trap occupation and the settling rate at five pairs of densities. It also asserts that the net rate vanishes at $np=n_i^2$ for eleven splits between electrons and holes, and changes sign when $p$ is moved by 1% either way. Energy-resolved integrals confirm the emission coefficients and show that degenerate carriers have zero net rate at equal quasi-Fermi levels, although $np/n_i^2=0.382$ there. Further assertions cover the phonon emission-to-capture ratio, the weak- and strong-injection lifetimes, and the closed forms for the tunnelling exponent and the barrier lowering. For an illustrative deep acceptor in silicon at 300 K, the output gives an injected lifetime of about 1.5 µs, and a junction leakage of about 4.4 nA/cm² if the whole depletion width is empty of carriers. Without field effects that leakage is an upper estimate, since carriers spilling in from both sides suppress generation over part of the width. At the peak field of the fully depleted layer, semiclassical light-mass tunnelling and full barrier lowering together give a local generation factor of about 2.5. This is a rough estimate and not a bound: most of the tunnelling gain comes from exponents below one, where the semiclassical formula is unreliable. Heating to 400 K, with fixed capture coefficients and the level at a fixed fraction of the gap, raises generation in the depleted region about 480 times.

## Numerical check

```python
"""
Steady recombination through a single trap level (Shockley-Read-Hall).
Result under test:
  U = Nt*cn*cp*(n*p - ni^2) / (cn*(n + n1) + cp*(p + p1))
n, p    electron and hole densities (cm^-3);  Nt  trap density (cm^-3)
cn, cp  thermal capture coefficients (cm^3/s)
n1 = (g0/g1)*Nc*exp((Et-Ec)/kT),  p1 = (g1/g0)*Nv*exp((Ev-Et)/kT)
g0, g1  weights of the empty and the filled trap;  ni  intrinsic density
U > 0 is net recombination. Energies in eV, valence band top at zero.
The trap is an acceptor: empty = neutral with a free spin (g0 = 2),
filled = negative with closed shell (g1 = 1).
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, trapezoid
from scipy.linalg import expm
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, iv

# illustrative inputs: silicon with a deep acceptor near midgap
T = 300.0
gap300, gap_slope, depth300 = 1.12, -2.7e-4, 0.55
mass_e, mass_h = 1.08, 1.00
g0, g1 = 2, 1
cn, cp, Nt = 2e-9, 1e-7, 1e13
n0, excess = 1e16, 1e14
hartree = sc.physical_constants["Hartree energy in eV"][0]
bohr_cm = 100 * sc.physical_constants["Bohr radius"][0]


def band_density(mass, temp):
    """Effective density of states: atomic units, then cm^-3."""
    kt_au = sc.k * temp / sc.e / hartree
    return 2 * (mass * kt_au / (2 * np.pi)) ** 1.5 / bohr_cm**3


def trap_data(temp, level_shift=0.0):
    """Return ni, n1, p1; the level keeps its fraction of the gap."""
    kt = sc.k * temp / sc.e
    gap = gap300 + gap_slope * (temp - 300)
    depth = depth300 * gap / gap300 - level_shift
    nc, nv = band_density(mass_e, temp), band_density(mass_h, temp)
    return (np.sqrt(nc * nv) * np.exp(-gap / (2 * kt)),
            g0 / g1 * nc * np.exp(-depth / kt),
            g1 / g0 * nv * np.exp(-(gap - depth) / kt))


def srh_rate(n, p, ni_, n1_, p1_):
    return (Nt * cn * cp * (n * p - ni_**2)
            / (cn * (n + n1_) + cp * (p + p1_)))


def filled_fraction(n, p):
    return (cn * n + cp * p1) / (cn * (n + n1) + cp * (p + p1))


kT = sc.k * T / sc.e
Ec, Et = gap300, gap300 - depth300
Nc, Nv = band_density(mass_e, T), band_density(mass_h, T)
ni, n1, p1 = trap_data(T)

# --- band sums by quadrature; y^2 = kinetic energy / kT
y = np.linspace(0, 9, 9001)
x = y * y


def band_sum(density, weight):
    return density * 4 / np.sqrt(np.pi) * trapezoid(y**2 * weight, y)


def carriers(density, eta):
    return band_sum(density, expit(eta - x))


# --- phonon bath: emission by explicit overlaps, capture by Bessel form
quantum, steps, huang_rhys = 0.05, 11, 3.0
lower = np.diag(np.sqrt(np.arange(1, 100)), 1)
overlap = expm(np.sqrt(huang_rhys) * (lower.T - lower))
boltz = np.exp(-quantum / kT)
emission = sum((1 - boltz) * boltz**(m + steps)
               * overlap[m, m + steps]**2 for m in range(40))
occ = boltz / (1 - boltz)
capture = (np.exp(-huang_rhys * (2 * occ + 1))
           * ((occ + 1) / occ)**(steps / 2)
           * iv(steps, 2 * huang_rhys * np.sqrt(occ * (occ + 1))))
bath_ratio = emission / capture
bath_expected = np.exp(-steps * quantum / kT)
assert abs(bath_ratio / bath_expected - 1) < 1e-7

# --- trap microstates: neutral up, neutral down, negative
# emission rates follow from equilibrium at one reference Fermi level
fermi_ref = 0.60
n_ref = carriers(Nc, (fermi_ref - Ec) / kT)
p_ref = carriers(Nv, -fermi_ref / kT)
neg_over_neutral = np.exp(-(Et - fermi_ref) / kT)
emit_e = cn * n_ref / neg_over_neutral
emit_h = cp * p_ref / 2 * neg_over_neutral
assert abs(n_ref * p_ref / ni**2 - 1) < 1e-7
assert abs(n1 * p1 / (n_ref * p_ref) - 1) < 1e-7


def microstates(n, p):
    """Steady state of the master equation: U, one-way rate, f, matrix."""
    up = cn * n + emit_h
    down = emit_e + cp * p / 2
    m = np.array([[-up, 0, down], [0, -up, down], [up, up, -2 * down]])
    a = m.copy()
    a[2] = 1.0
    prob = np.linalg.solve(a, np.array([0.0, 0.0, 1.0]))
    neutral = prob[0] + prob[1]
    by_e = Nt * (cn * n * neutral - 2 * emit_e * prob[2])
    by_h = Nt * (cp * p * prob[2] - emit_h * neutral)
    one_way = Nt * (cn * n * neutral + 2 * emit_e * prob[2])
    assert abs(by_e - by_h) < 1e-7 * (one_way + Nt * cp * p * prob[2])
    return by_e, one_way, prob[2], m


for n, p in [(1e16, 1e14), (5e10, 2e10), (0, 0), (1e3, 1e6), (1e12, 1e15)]:
    u, _, f, m = microstates(n, p)
    assert abs(u / srh_rate(n, p, ni, n1, p1) - 1) < 1e-6
    assert abs(f / filled_fraction(n, p) - 1) < 1e-6
    relax = cn * (n + n1) + cp * (p + p1)
    assert min(abs(np.linalg.eigvals(m) + relax)) < 1e-6 * relax

# zero at n*p = ni^2 for any split, and opposite signs on the two sides
worst_zero = 0.0
for power in range(-5, 6):
    n = ni * 10.0**power
    p = n_ref * p_ref / n
    u, one_way, _, _ = microstates(n, p)
    worst_zero = max(worst_zero, abs(u) / one_way)
    assert microstates(n, 1.01 * p)[0] > 0 > microstates(n, 0.99 * p)[0]
assert worst_zero < 1e-8

# strong injection: lifetime tau_n + tau_p
tau_n, tau_p = 1 / (cn * Nt), 1 / (cp * Nt)
assert abs(1e18 / microstates(1e18, 1e18)[0] / (tau_n + tau_p) - 1) < 1e-5

# --- energy-resolved capture and emission with Fermi factors
shape_e, shape_h = y, 1 / (1 + x)
k_e = cn * shape_e * Nc / band_sum(Nc, shape_e * np.exp(-x))
k_h = cp * shape_h * Nv / band_sum(Nv, shape_h * np.exp(-x))
back_e = g0 / g1 * np.exp((Et - Ec) / kT - x)
back_h = g1 / g0 * np.exp(-Et / kT - x)
assert abs(band_sum(Nc, k_e * back_e) / (cn * n1) - 1) < 1e-6
assert abs(band_sum(Nv, k_h * back_h) / (cp * p1) - 1) < 1e-6


def resolved_rate(eta_e, eta_h):
    cap_e = band_sum(Nc, k_e * expit(eta_e - x))
    em_e = band_sum(Nc, k_e * back_e * expit(x - eta_e))
    cap_h = band_sum(Nv, k_h * expit(eta_h - x))
    em_h = band_sum(Nv, k_h * back_h * expit(x - eta_h))
    total = cap_e + em_e + cap_h + em_h
    return (Nt * (cap_e * cap_h - em_e * em_h) / total,
            Nt * cap_e * cap_h / total)


u = resolved_rate(np.log(5e10 / Nc), np.log(2e10 / Nv))[0]
assert abs(u / srh_rate(5e10, 2e10, ni, n1, p1) - 1) < 1e-6

# degenerate electrons, equal quasi-Fermi levels 2 kT above the band edge
eta_deg = 2.0
u_deg, one_way_deg = resolved_rate(eta_deg, -(Ec / kT + eta_deg))
n_deg = carriers(Nc, eta_deg)
np_ratio = n_deg * carriers(Nv, -(Ec / kT + eta_deg)) / ni**2
assert abs(u_deg) < 1e-9 * one_way_deg
assert np_ratio < 0.9

# --- weak-injection decay from the linearised n, p, trapped-charge flow
def flow(state):
    n, p, filled = state
    e_net = cn * n * (Nt - filled) - cn * n1 * filled
    h_net = cp * p * filled - cp * p1 * (Nt - filled)
    return np.array([-e_net, -h_net, e_net - h_net])


p0 = ni**2 / n0
rest = np.array([n0, p0, Nt * n0 / (n0 + n1)])
h = 1e10
jac = np.array([(flow(rest + h * d) - flow(rest - h * d)) / (2 * h)
                for d in np.eye(3)]).T
decay = np.sort(abs(np.linalg.eigvals(jac)))[1]
assert abs(decay * tau_p - 1) < 1e-3

# --- worked example: injected region
n_in, p_in = n0 + excess, p0 + excess
f_in = filled_fraction(n_in, p_in)
u_in = srh_rate(n_in, p_in, ni, n1, p1)
relax_in = 1 / (cn * (n_in + n1) + cp * (p_in + p1))
f_eq = filled_fraction(n0, p0)
n_self = n_in
for _ in range(50):
    n_self = n_in + Nt * (f_eq - filled_fraction(n_self, p_in))
u_self = srh_rate(n_self, p_in, ni, n1, p1)
eta_e = brentq(lambda z: carriers(Nc, z) - n_in, -30, 5)
eta_h = brentq(lambda z: carriers(Nv, z) - p_in, -30, 5)
u_fermi = resolved_rate(eta_e, eta_h)[0]
radiative = 5e-15 * n_in * p_in
auger = 3e-31 * n_in**2 * p_in + 1e-31 * n_in * p_in**2

# --- worked example: depleted region of a one-sided junction
bending, eps = 2.0, 11.7 * sc.epsilon_0
charge = sc.e * n0 * 1e6
field = np.sqrt(2 * charge * bending / eps)
width = 2 * bending / field
assert abs(quad(lambda s: charge * s / eps, 0, width)[0] / bending - 1) < 1e-9
e_n, e_p = cn * n1, cp * p1
u_dep = srh_rate(0, 0, ni, n1, p1)


def generation(rate_e, rate_h):
    return Nt * rate_e * rate_h / (rate_e + rate_h)


assert abs(generation(e_n, e_p) / -microstates(0, 0)[0] - 1) < 1e-6
leak = sc.e * abs(u_dep) * width * 100
residual = abs(u_dep) * width * 100 / 1e7


def tunnel_gain(mass):
    """Rough semiclassical gain: lift to u*kT below the edge, then tunnel."""
    me = mass * sc.m_e
    kt_j = sc.k * T
    k = (4 / 3 * np.sqrt(2 * me) * kt_j**1.5 / (sc.hbar * sc.e * field))
    end = 3 * kt_j / (sc.e * field)
    action = quad(lambda s: 2 / sc.hbar * np.sqrt(
        2 * me * kt_j * 3 * max(0.0, 1 - s)), 0, 1)[0] * end
    assert abs(action / (k * 3**1.5) - 1) < 1e-6
    return quad(lambda u: np.exp(u - k * u**1.5), 0, depth300 / kT)[0]


gain_light, gain_heavy = tunnel_gain(0.19), tunnel_gain(0.92)
lowering = np.sqrt(sc.e * field / (np.pi * eps))
barrier = minimize_scalar(
    lambda r: sc.e / (4 * np.pi * eps * r * 1e-9) + field * r * 1e-9,
    bounds=(0.1, 100), method="bounded")
assert abs(barrier.fun / lowering - 1) < 1e-6
hole_gain = np.exp(lowering / kT)
g_ref = generation(e_n, e_p)
g_light = generation(e_n * (1 + gain_light), e_p) / g_ref
g_heavy = generation(e_n * (1 + gain_heavy), e_p) / g_ref
g_hole = generation(e_n, e_p * hole_gain) / g_ref
g_both = generation(e_n * (1 + gain_light), e_p * hole_gain) / g_ref

hot = trap_data(400.0)
u_hot = srh_rate(n0 + excess, hot[0]**2 / n0 + excess, *hot)
dep_hot = srh_rate(0, 0, *hot)
shift_up = srh_rate(0, 0, *trap_data(T, 0.02)) / u_dep
shift_down = srh_rate(0, 0, *trap_data(T, -0.02)) / u_dep

print(f"T = {T:.0f} K, kT = {kT:.5f} eV, gap = {gap300} eV")
print(f"trap depth below Ec = {depth300} eV, above Ev = {Et:.2f} eV")
print(f"state-density masses e, h = {mass_e}, {mass_h:.2f} electron masses")
print(f"weights g0, g1 = {g0}, {g1}; Nt = {Nt:.1e} cm^-3")
print(f"cn = {cn:.1e}, cp = {cp:.1e} cm^3/s")
print(f"Nc = {Nc:.3e}, Nv = {Nv:.3e} cm^-3")
print(f"ni = {ni:.3e} cm^-3, ni^2 = {ni**2:.3e} cm^-6")
print(f"n1 = {n1:.3e}, p1 = {p1:.3e} cm^-3")
print(f"emission e_n = {e_n:.2f}, e_p = {e_p:.1f} 1/s")
print(f"tau_n = {tau_n*1e6:.2f}, tau_p = {tau_p*1e6:.2f} us")
print(f"phonon test: oscillator {quantum} eV, S = {huang_rhys}, {steps} quanta")
print(f"phonon test: emission/capture = {bath_ratio:.4e}")
print(f"phonon test: Boltzmann factor = {bath_expected:.4e}")
print(f"largest |U|/one-way rate at np = ni^2: {worst_zero:.1e}")
print(f"weak-injection decay time = {1e6/decay:.4f} us")
print(f"degenerate test: Fn = Fp = Ec + {eta_deg:.0f} kT, n = {n_deg:.2e} cm^-3")
print(f"degenerate test: np/ni^2 = {np_ratio:.3f}")
print(f"degenerate test: |U|/one-way rate = {abs(u_deg)/one_way_deg:.1e}")
print("INJECTED REGION")
print(f"n0 = {n0:.1e}, p0 = {p0:.3e}, excess = {excess:.1e} cm^-3")
print(f"n = {n_in:.3e}, p = {p_in:.3e} cm^-3")
print(f"quasi-Fermi splitting = {kT*np.log(n_in*p_in/ni**2):.3f} eV")
print(f"filled fraction = {f_in:.4f}; at equilibrium 1-f = {1-f_eq:.2e}")
print(f"electron capture = {cn*n_in*Nt*(1-f_in):.4e} cm^-3 s^-1")
print(f"electron emission = {e_n*Nt*f_in:.3e} cm^-3 s^-1")
print(f"hole capture = {cp*p_in*Nt*f_in:.4e} cm^-3 s^-1")
print(f"hole emission = {e_p*Nt*(1-f_in):.3e} cm^-3 s^-1")
print(f"U = {u_in:.4e} cm^-3 s^-1, excess/U = {excess/u_in*1e6:.3f} us")
print(f"trap settling time = {relax_in*1e9:.1f} ns")
print(f"trapped charge change / excess = {(n_self-n_in)/excess:.4f}")
print(f"U change from trapped charge = {u_self/u_in-1:.2e}")
print(f"U change from Fermi statistics = {u_fermi/u_in-1:.2e}")
print(f"radiative/U = {radiative/u_in:.1e}, Auger/U = {auger/u_in:.1e}")
print("DEPLETED REGION (n, p set to zero)")
print(f"band bending = {bending} V, width = {width*1e9:.0f} nm")
print(f"peak field = {field*1e-8:.4f} MV/cm; rough breakdown 0.3 MV/cm")
print(f"filled fraction = {filled_fraction(0, 0):.4f}")
print(f"U = {u_dep:.4e} cm^-3 s^-1")
print(f"leakage e|U|W = {leak*1e9:.3f} nA/cm^2")
print(f"trap settling time = {1e3/(e_n+e_p):.2f} ms")
print(f"residual carriers at 1e7 cm/s = {residual:.2e} cm^-3")
print(f"tunnelling gain, mass 0.19: {gain_light:.3f}; 0.92: {gain_heavy:.3f}")
print(f"generation factor, mass 0.19: {g_light:.3f}; 0.92: {g_heavy:.3f}")
print(f"hole barrier lowering = {lowering:.4f} eV, e_p factor {hole_gain:.2f}")
print(f"generation factor, lowering alone: {g_hole:.3f}")
print(f"generation factor, lowering and light mass: {g_both:.3f}")
print(f"generation factor, level +0.02 eV: {shift_up:.3f}")
print(f"generation factor, level -0.02 eV: {shift_down:.3f}")
print("AT 400 K (same capture coefficients)")
print(f"gap = {gap300+gap_slope*100:.3f} eV, ni = {hot[0]:.3e} cm^-3")
print(f"injected U / value at 300 K = {u_hot/u_in:.4f}")
print(f"depleted U / value at 300 K = {dep_hot/u_dep:.1f}")
print("done: every assertion held")
```

It prints:

```
T = 300 K, kT = 0.02585 eV, gap = 1.12 eV
trap depth below Ec = 0.55 eV, above Ev = 0.57 eV
state-density masses e, h = 1.08, 1.00 electron masses
weights g0, g1 = 2, 1; Nt = 1.0e+13 cm^-3
cn = 2.0e-09, cp = 1.0e-07 cm^3/s
Nc = 2.816e+19, Nv = 2.509e+19 cm^-3
ni = 1.040e+10 cm^-3, ni^2 = 1.082e+20 cm^-6
n1 = 3.244e+10, p1 = 3.334e+09 cm^-3
emission e_n = 64.89, e_p = 333.4 1/s
tau_n = 50.00, tau_p = 1.00 us
phonon test: oscillator 0.05 eV, S = 3.0, 11 quanta
phonon test: emission/capture = 5.7598e-10
phonon test: Boltzmann factor = 5.7598e-10
largest |U|/one-way rate at np = ni^2: 1.4e-16
weak-injection decay time = 1.0000 us
degenerate test: Fn = Fp = Ec + 2 kT, n = 7.95e+19 cm^-3
degenerate test: np/ni^2 = 0.382
degenerate test: |U|/one-way rate = 3.5e-16
INJECTED REGION
n0 = 1.0e+16, p0 = 1.082e+04, excess = 1.0e+14 cm^-3
n = 1.010e+16, p = 1.000e+14 cm^-3
quasi-Fermi splitting = 0.593 eV
filled fraction = 0.6689; at equilibrium 1-f = 3.24e-06
electron capture = 6.6887e+19 cm^-3 s^-1
electron emission = 4.340e+14 cm^-3 s^-1
hole capture = 6.6888e+19 cm^-3 s^-1
hole emission = 1.104e+15 cm^-3 s^-1
U = 6.6887e+19 cm^-3 s^-1, excess/U = 1.495 us
trap settling time = 33.1 ns
trapped charge change / excess = 0.0331
U change from trapped charge = 1.09e-04
U change from Fermi statistics = 1.20e-05
radiative/U = 7.6e-05, Auger/U = 4.6e-05
DEPLETED REGION (n, p set to zero)
band bending = 2.0 V, width = 509 nm
peak field = 0.0787 MV/cm; rough breakdown 0.3 MV/cm
filled fraction = 0.8371
U = -5.4318e+14 cm^-3 s^-1
leakage e|U|W = 4.426 nA/cm^2
trap settling time = 2.51 ms
residual carriers at 1e7 cm/s = 2.76e+03 cm^-3
tunnelling gain, mass 0.19: 1.202; 0.92: 0.543
generation factor, mass 0.19: 1.841; 0.92: 1.418
hole barrier lowering = 0.0622 eV, e_p factor 11.10
generation factor, lowering alone: 1.174
generation factor, lowering and light mass: 2.533
generation factor, level +0.02 eV: 1.353
generation factor, level -0.02 eV: 0.529
AT 400 K (same capture coefficients)
gap = 1.093 eV, ni = 5.327e+12 cm^-3
injected U / value at 300 K = 0.9928
depleted U / value at 300 K = 476.2
done: every assertion held
```
